# When a Metastable Hafnia Nucleus Has the Lower Classical Barrier: a program that tests the result

```python
"""
Result under test: two crystals nucleate from one parent. If the metastable
crystal has 0.8 times the interface energy of the stable one, its classical
barrier is lower exactly when its driving force per volume exceeds 0.8**1.5
times the stable value.
Symbols: gamma = interface energy, g = free energy released per crystal volume,
mu = free energy released per formula unit, v = formula volume, R = radius,
n = number of formula units, delta = length setting the size dependence of gamma.
Working units are eV and nm. Material inputs are rough illustrative values.
"""
import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve, minimize_scalar

pi = np.pi


def maximum(work, low, high):
    result = minimize_scalar(lambda x: -work(x), bounds=(low, high),
                             method="bounded", options={"xatol": 1e-10})
    return result.x, -result.fun


def sphere(gamma, g, delta=0.0):
    """Critical radius and barrier found by direct maximization."""
    def work(R):
        area_term = 4*pi*gamma*(R**2 - 2*delta*R)
        return area_term - 4*pi*R**3*g/3
    return maximum(work, gamma/g, 3*gamma/g)


def numerical_threshold(q):
    reference = sphere(1.0, 1.0)[1]
    return brentq(lambda x: sphere(q, x)[1] - reference, 0.2, 1.5)


# The threshold, the barrier formula and both directions of the inequality
q = 0.8
threshold = q**1.5
threshold_num = numerical_threshold(q)
assert abs(threshold_num - threshold) < 1e-6
for gamma, g in [(0.7, 2.0), (1.9, 8.0), (3.0, 5.0)]:
    radius, barrier = sphere(gamma, g)
    assert abs(radius/(2*gamma/g) - 1) < 1e-5
    assert abs(barrier/(16*pi*gamma**3/(3*g**2)) - 1) < 1e-8
    for x in np.linspace(0.5, 1.0, 26):
        lower = sphere(q*gamma, x*g)[1] < barrier
        assert lower == (x > threshold)
ratio_at_0716 = sphere(q, 0.716)[1]/sphere(1.0, 1.0)[1]
assert ratio_at_0716 < 1
threshold_15 = numerical_threshold(0.85)
threshold_25 = numerical_threshold(0.75)
assert abs(threshold_15 - 0.85**1.5) < 1e-6
assert abs(threshold_25 - 0.75**1.5) < 1e-6


# A faceted nucleus: square box with different end and side energies
def box_barrier(scale, g):
    end, side = 1.0*scale, 1.3*scale

    def gradient(sizes):
        a, c = sizes
        return [4*a*end + 4*c*side - 2*a*c*g, 4*a*side - a*a*g]
    start = 4.5*scale/g
    (a, c), _, status, _ = fsolve(gradient, [start, start],
                                  full_output=True, xtol=1e-12)
    assert status == 1 and a > 0 and c > 0
    return 2*a*a*end + 4*a*c*side - a*a*c*g


box_reference = box_barrier(1.0, 1.0)
box_threshold = brentq(lambda x: box_barrier(q, x) - box_reference, 0.5, 1.0)
assert abs(box_threshold - threshold) < 1e-6

# Worked example
T = 773.0
kT = boltzmann*T/charge
gamma_SI = 0.30
gamma_s = gamma_SI*1e-18/charge
gamma_m = q*gamma_s
mu_s, gap = 0.30, 0.06
mu_m = mu_s - gap
v_s, v_m, v_a = 0.0345, 0.0333, 0.0364
film = 10.0
g_s, g_m = mu_s/v_s, mu_m/v_m
x_example = g_m/g_s
R_s, W_s = sphere(gamma_s, g_s)
R_m, W_m = sphere(gamma_m, g_m)
n_s = 4*pi*R_s**3/(3*v_s)
n_m = 4*pi*R_m**3/(3*v_m)
assert x_example > threshold and W_m < W_s
assert abs(W_m/W_s - q**3/x_example**2) < 1e-7

# Largest interface ratio and largest polymorph gap that keep the advantage
q_max = brentq(lambda s: sphere(s*gamma_s, g_m)[1] - W_s, 0.5, 1.2)
assert abs(q_max - x_example**(2/3)) < 1e-6
gap_max = brentq(lambda d: sphere(gamma_m, (mu_s-d)/v_m)[1] - W_s, 0.01, 0.2)
fu_threshold = threshold*v_m/v_s
assert abs((mu_s-gap_max)/mu_s - fu_threshold) < 1e-6


# Free energy at equal formula count, from the geometry of a sphere
def work_count(n, gamma, mu, v):
    R = (3*n*v/(4*pi))**(1/3)
    return 4*pi*R**2*gamma - n*mu


def count_difference(n):
    return work_count(n, gamma_m, mu_m, v_m) - work_count(n, gamma_s, mu_s, v_s)


n_cross = brentq(count_difference, 1.0, 1000.0)
area_difference = v_s**(2/3)*gamma_s - v_m**(2/3)*gamma_m
n_formula = 36*pi*(area_difference/(mu_s-mu_m))**3
assert abs(n_cross/n_formula - 1) < 1e-8
assert count_difference(0.5*n_cross) < 0 < count_difference(2*n_cross)


# Rate prefactor: Zeldovich factor times relative number of surface sites.
# The rate ratio assumes cluster populations C*exp(-W/kT) with the same C for
# both phases; equal populations of single formula units would lower it greatly.
def prefactor(n, gamma, mu, v):
    h = 1e-3*n
    values = [work_count(n+s*h, gamma, mu, v) for s in (-1, 0, 1)]
    curvature = (values[0] - 2*values[1] + values[2])/h**2
    return np.sqrt(-curvature/(2*pi*kT))*n**(2/3)


pref_ratio = (prefactor(n_m, gamma_m, mu_m, v_m)
              / prefactor(n_s, gamma_s, mu_s, v_s))
assert abs(pref_ratio/(np.sqrt(q)*(v_m/v_s)**(1/3)) - 1) < 1e-4
boltz_ratio = np.exp((W_s-W_m)/kT)
rate_ratio = pref_ratio*boltz_ratio

# Strain energy of a misfitting sphere in an equal isotropic medium
shear_GPa, poisson = 80.0, 0.30
shear = shear_GPa*1e9*1e-27/charge


def strain_energy(misfit):
    return 2*shear*(1+poisson)/(1-poisson)*misfit**2


def elastic_fe(misfit):
    """Radial finite elements; energy per volume of the unit-radius sphere."""
    r = np.concatenate([np.linspace(0, 1, 41), np.geomspace(1, 30, 401)[1:]])
    lame = 2*shear*poisson/(1-2*poisson)
    C = np.array([[lame+2*shear, 2*lame], [2*lame, 4*lame+4*shear]])
    K, force, constant = np.zeros((len(r), len(r))), np.zeros(len(r)), 0.0
    for i in range(len(r)-1):
        h, middle = r[i+1]-r[i], (r[i+1]+r[i])/2
        weight = 4*pi*(r[i+1]**3-r[i]**3)/3
        B = np.array([[-1/h, 1/h], [0.5/middle, 0.5/middle]])
        free = np.full(2, misfit if middle < 1 else 0.0)
        K[i:i+2, i:i+2] += weight*B.T @ C @ B
        force[i:i+2] += weight*B.T @ C @ free
        constant += 0.5*weight*free @ C @ free
    u = np.linalg.solve(K[1:, 1:], force[1:])
    return (constant - 0.5*force[1:] @ u)/(4*pi/3)


misfit_s = (v_s/v_a)**(1/3)-1
misfit_m = (v_m/v_a)**(1/3)-1
strain_s, strain_m = strain_energy(misfit_s), strain_energy(misfit_m)
for misfit, energy in [(misfit_s, strain_s), (misfit_m, strain_m)]:
    # Mesh spacing and finite outer radius justify the relative tolerance.
    assert abs(elastic_fe(misfit)/energy - 1) < 2e-3
x_strained = (g_m-strain_m)/(g_s-strain_s)


def strained_difference(fraction):
    return (sphere(gamma_m, g_m-fraction*strain_m)[1]
            - sphere(gamma_s, g_s-fraction*strain_s)[1])


strain_fraction = brentq(strained_difference, 0.0, 2.0)


# Nucleation as a spherical cap on an electrode
def cap_factor(angle):
    c = np.cos(angle)
    return (2+c)*(1-c)**2/4


def cap_barrier(gamma, g, angle):
    c = np.cos(angle)
    volume = quad(lambda z: pi*(1-z*z), c, 1)[0]
    area = quad(lambda t: 2*pi*np.sin(t), 0, angle)[0]
    surface = gamma*(area - c*pi*np.sin(angle)**2)
    return maximum(lambda R: surface*R**2-volume*g*R**3,
                   gamma/g, 3*gamma/g)[1]


for degrees in (50, 90, 130):
    angle = np.radians(degrees)
    assert abs(cap_barrier(gamma_s, g_s, angle)/W_s-cap_factor(angle)) < 1e-7
cap_s = cap_barrier(gamma_s, g_s, pi/2)
angle_equal = brentq(lambda t: cap_barrier(gamma_m, g_m, t)-cap_s,
                     pi/2, np.radians(170))

# Size-dependent interface energy
delta = 0.05
Wp_s, Wp_m = sphere(gamma_s, g_s, delta)[1], sphere(gamma_m, g_m, delta)[1]
Wn_s, Wn_m = sphere(gamma_s, g_s, -delta)[1], sphere(gamma_m, g_m, -delta)[1]
delta_equal = brentq(lambda d: sphere(gamma_s, g_s, d)[1]-W_m, 0.0, 0.08)

print(f"Threshold driving-force ratio, formula: {threshold:.5f}")
print(f"Threshold from numerical barriers: {threshold_num:.5f}")
print(f"Threshold for faceted box: {box_threshold:.5f}")
print(f"Barrier ratio at driving-force ratio 0.716: {ratio_at_0716:.5f}")
print(f"Threshold for 15 percent lower interface energy: {threshold_15:.4f}")
print(f"Threshold for 25 percent lower interface energy: {threshold_25:.4f}")
print(f"Anneal temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"Film thickness: {film:.1f} nm")
print(f"Stable interface energy: {gamma_SI:.2f} J/m2")
print(f"Stable interface energy, converted: {gamma_s:.4f} eV/nm2")
print(f"Metastable interface energy: {gamma_m:.4f} eV/nm2")
print(f"Stable driving force: {mu_s:.3f} eV per formula unit")
print(f"Polymorph gap: {gap:.3f} eV per formula unit")
print(f"Metastable driving force: {mu_m:.3f} eV per formula unit")
print(f"Formula volume, stable: {v_s:.4f} nm3")
print(f"Formula volume, metastable: {v_m:.4f} nm3")
print(f"Formula volume, amorphous: {v_a:.4f} nm3")
print(f"Driving force per volume, stable: {g_s:.4f} eV/nm3")
print(f"Driving force per volume, metastable: {g_m:.4f} eV/nm3")
print(f"Example driving-force ratio per volume: {x_example:.4f}")
print(f"Threshold ratio per formula unit: {fu_threshold:.4f}")
print(f"Critical radius, stable: {R_s:.4f} nm")
print(f"Critical radius, metastable: {R_m:.4f} nm")
print(f"Stable critical diameter / film thickness: {2*R_s/film:.4f}")
print(f"Formula units in critical nucleus, stable: {n_s:.2f}")
print(f"Formula units in critical nucleus, metastable: {n_m:.2f}")
print(f"Barrier, stable: {W_s:.4f} eV = {W_s/kT:.2f} kT")
print(f"Barrier, metastable: {W_m:.4f} eV = {W_m/kT:.2f} kT")
print(f"Barrier ratio, metastable/stable: {W_m/W_s:.4f}")
print(f"Barrier difference, stable minus metastable: {W_s-W_m:.4f} eV")
print(f"Largest interface-energy ratio for advantage: {q_max:.4f}")
print(f"Largest polymorph gap for advantage: {gap_max:.4f} eV per formula unit")
print(f"Equal-free-energy size: {n_cross:.2f} formula units")
print(f"Rate prefactor ratio, metastable/stable: {pref_ratio:.4f}")
print(f"Boltzmann rate ratio, metastable/stable: {boltz_ratio:.1f}")
print(f"Rate ratio at equal population prefactor, metastable/stable: {rate_ratio:.1f}")
print(f"Shear modulus: {shear_GPa:.0f} GPa; Poisson ratio: {poisson:.2f}")
print(f"Linear misfit, stable: {100*misfit_s:.3f} percent")
print(f"Linear misfit, metastable: {100*misfit_m:.3f} percent")
print(f"Unrelaxed strain energy, stable: {strain_s:.4f} eV/nm3")
print(f"Unrelaxed strain energy, metastable: {strain_m:.4f} eV/nm3")
print(f"Driving-force ratio with full strain: {x_strained:.4f}")
print(f"Retained strain-energy fraction at equality: {strain_fraction:.4f}")
print(f"Hemispherical stable barrier: {cap_s:.4f} eV")
print(f"Metastable contact angle at equality: {np.degrees(angle_equal):.2f} deg")
print(f"Common interface length shift: +/-{delta:.3f} nm")
print(f"Positive shift barriers, stable/metastable: {Wp_s:.4f}/{Wp_m:.4f} eV")
print(f"Negative shift barriers, stable/metastable: {Wn_s:.4f}/{Wn_m:.4f} eV")
print(f"Barrier ratio, positive shift: {Wp_m/Wp_s:.4f}")
print(f"Barrier ratio, negative shift: {Wn_m/Wn_s:.4f}")
print(f"Stable-only length shift at equality: {delta_equal:.5f} nm")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Threshold driving-force ratio, formula: 0.71554
Threshold from numerical barriers: 0.71554
Threshold for faceted box: 0.71554
Barrier ratio at driving-force ratio 0.716: 0.99872
Threshold for 15 percent lower interface energy: 0.7837
Threshold for 25 percent lower interface energy: 0.6495
Anneal temperature: 773 K; kT: 0.06661 eV
Film thickness: 10.0 nm
Stable interface energy: 0.30 J/m2
Stable interface energy, converted: 1.8725 eV/nm2
Metastable interface energy: 1.4980 eV/nm2
Stable driving force: 0.300 eV per formula unit
Polymorph gap: 0.060 eV per formula unit
Metastable driving force: 0.240 eV per formula unit
Formula volume, stable: 0.0345 nm3
Formula volume, metastable: 0.0333 nm3
Formula volume, amorphous: 0.0364 nm3
Driving force per volume, stable: 8.6957 eV/nm3
Driving force per volume, metastable: 7.2072 eV/nm3
Example driving-force ratio per volume: 0.8288
Threshold ratio per formula unit: 0.6907
Critical radius, stable: 0.4307 nm
Critical radius, metastable: 0.4157 nm
Stable critical diameter / film thickness: 0.0861
Formula units in critical nucleus, stable: 9.70
Formula units in critical nucleus, metastable: 9.04
Barrier, stable: 1.4547 eV = 21.84 kT
Barrier, metastable: 1.0842 eV = 16.28 kT
Barrier ratio, metastable/stable: 0.7453
Barrier difference, stable minus metastable: 0.3705 eV
Largest interface-energy ratio for advantage: 0.8824
Largest polymorph gap for advantage: 0.0928 eV per formula unit
Equal-free-energy size: 42.77 formula units
Rate prefactor ratio, metastable/stable: 0.8839
Boltzmann rate ratio, metastable/stable: 260.3
Rate ratio at equal population prefactor, metastable/stable: 230.1
Shear modulus: 80 GPa; Poisson ratio: 0.30
Linear misfit, stable: -1.771 percent
Linear misfit, metastable: -2.923 percent
Unrelaxed strain energy, stable: 0.5818 eV/nm3
Unrelaxed strain energy, metastable: 1.5851 eV/nm3
Driving-force ratio with full strain: 0.6929
Retained strain-energy fraction at equality: 0.8428
Hemispherical stable barrier: 0.7274 eV
Metastable contact angle at equality: 103.41 deg
Common interface length shift: +/-0.050 nm
Positive shift barriers, stable/metastable: 0.5058/0.3535 eV
Negative shift barriers, stable/metastable: 2.5230/1.9105 eV
Barrier ratio, positive shift: 0.6989
Barrier ratio, negative shift: 0.7573
Stable-only length shift at equality: 0.01870 nm
ALL CHECKS PASSED
```
